**Bloch-Gruneisen temperature of a GaN channel**

The program evaluates k_B T_BG = 2ħk_F v_s with k_F = √(2πn), where n is the sheet density, k_F the Fermi wavevector and v_s the longitudinal sound speed. For 10¹³ cm⁻² and 8000 m/s it prints 96.87 K, and it asserts agreement within 1% with a value obtained by filling the orbitals of a periodic box. It also asserts the largest momentum transfer at finite phonon energy, the Fermi blocking integral, and the triangular-well levels given by its Schrödinger solver. For deformation-potential scattering it asserts the linear hot limit and cold exponents near 5 without screening and 7 with it. The output shows a gradual crossover: the unscreened rate is 8% below the linear law at T_BG and 79% below it at one fifth of T_BG. In the Hartree model 94% of the electrons occupy the lowest subband, which lowers that subband's T_BG to about 94 K. The program further asserts that acoustic scattering exceeds polar optical scattering at T_BG and that optical scattering is more than twice as strong at 300 K; the printed ratio there is about 10.5.

## Numerical check

```python
# Result under test: k_B T_BG = 2 k_F v_s with k_F = sqrt(2 pi n), hbar = 1.
# n: sheet density (two spins, one valley); v_s: longitudinal sound speed;
# k_F: Fermi wavevector; T_BG: Bloch-Gruneisen temperature.
# Also computed: acoustic scattering across T_BG and the size of neglected effects.
# Internal quantities are in atomic units; printed quantities carry their units.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq
from scipy.special import ai_zeros, expit

pc = const.physical_constants
BOHR = pc["atomic unit of length"][0]
VEL = pc["atomic unit of velocity"][0]
TIME = pc["atomic unit of time"][0]
HA_EV = pc["Hartree energy in eV"][0]
KB = const.k / pc["Hartree energy"][0]
MOB = const.e * TIME / const.m_e * 1e4       # atomic mobility in cm2/Vs
NM = BOHR * 1e9

density_cm2, sound_ms = 1e13, 8000.0
slow_sound_ms, buffer_cm2 = 4000.0, 2e11
mass, eps_static, eps_high = 0.2, 9.0, 5.4
optical_ev, deformation_ev, crystal_density = 0.09, 8.0, 6100.0

n = density_cm2 * 1e4 * BOHR**2
n_buffer = buffer_cm2 * 1e4 * BOHR**2
v_s = sound_ms / VEL
omega_lo = optical_ev / HA_EV
D = deformation_ev / HA_EV
rho_m = crystal_density * BOHR**3 / const.m_e
k_f = np.sqrt(2 * np.pi * n)
e_f = k_f**2 / (2 * mass)
v_f = k_f / mass
t_bg = 2 * k_f * v_s / KB

# Fermi wavevector and T_BG from filling the orbitals of a periodic box, in SI.
orbitals = 10000
integers = np.arange(-70, 71)
radii = np.sort(np.hypot(integers[:, None], integers[None, :]).ravel())
box_m = np.sqrt(2 * orbitals / (density_cm2 * 1e4))
k_box = 2 * np.pi * radii[orbitals - 1] / box_m
t_box = const.hbar * 2 * k_box * sound_ms / const.k
assert abs(k_box * BOHR / k_f - 1) < 0.01     # finite-box shell effects
assert abs(t_box / t_bg - 1) < 0.01
assert abs(t_bg - 97) < 1

# Largest in-plane momentum transfer when the phonon energy is retained.
transfers = []
for angle in np.linspace(0.1, np.pi, 100):
    def distance(k_new):
        return np.sqrt(k_f**2 + k_new**2 - 2*k_f*k_new*np.cos(angle))
    def mismatch(k_new):
        return (k_new**2 - k_f**2)/(2*mass) - v_s*distance(k_new)
    transfers.append(distance(brentq(mismatch, k_f, 2*k_f)))
q_largest = max(transfers)
assert abs(q_largest / (2*k_f + 2*mass*v_s) - 1) < 1e-6

# Fermi blocking integral; energies are in units of k_B T.
for x in (0.2, 1.0, 5.0):
    integral = quad(lambda y: expit(-y)*expit(y+x), -50, 50,
                    points=[-x, 0], epsabs=1e-10)[0]
    assert abs(integral / (x/(-np.expm1(-x))) - 1) < 1e-6

# Hartree Schrodinger-Poisson solution with a hard wall at the interface.
step = 1.5
z = step * np.arange(1, int(40/NM/step))
off_diagonal = -np.ones(len(z)-1) / (2*mass*step**2)


def levels(potential, count):
    energy, wave = eigh_tridiagonal(
        potential + 1/(mass*step**2), off_diagonal,
        select="i", select_range=(0, count-1))
    return energy, wave/np.sqrt(step)


force = 4*np.pi*n/eps_static
airy_energy = -ai_zeros(2)[0] * (force**2/(2*mass))**(1/3)
assert np.allclose(levels(force*z, 2)[0], airy_energy, rtol=0.005)


def electrostatic(charge):
    inside = np.cumsum(charge)*step - charge*step/2
    field = 4*np.pi/eps_static*(n_buffer + charge.sum()*step - inside)
    return np.cumsum(field)*step - field*step/2


hartree_temperature = 20.0
thermal_energy = KB*hartree_temperature
charge = z**2*np.exp(-0.07*z)
charge *= n/(charge.sum()*step)
potential = electrostatic(charge)
residual = np.inf
for iteration in range(1000):
    energy, wave = levels(potential, 10)

    def occupations(mu):
        return mass*thermal_energy/np.pi*np.logaddexp(
            0, (mu-energy)/thermal_energy)
    mu = brentq(lambda m: occupations(m).sum()-n,
                energy[0]-0.01, energy[0]+0.02)
    filled = occupations(mu)
    new_potential = electrostatic(wave**2 @ filled)
    residual = np.max(abs(new_potential-potential))
    if residual < 1e-7:
        break
    potential += 0.05*(new_potential-potential)
assert residual < 1e-7
share = filled[0]/n
t_ground = t_bg*np.sqrt(share)
assert 0.72 < share <= 1.0
assert filled[-1]/n < 0.01                    # retained levels suffice

profile = wave[:, 0]**2
mean_z = np.sum(z*profile)*step
profile_square = np.sum(profile**2)*step
slope = np.diff(np.r_[0, profile, 0])/step
qz_rms = np.sqrt(np.sum(slope**2)*step/profile_square)
QZ_MAX = 1.0
qz_table = np.linspace(0, QZ_MAX, 2001)
form_table = abs(np.exp(1j*np.outer(qz_table, z)) @ profile*step)**2


def form_factor(qz):
    return np.interp(qz, qz_table, form_table, right=0)


def nodes(lower, upper, count):
    x, w = np.polynomial.legendre.leggauss(count)
    return (upper-lower)*x/2+(upper+lower)/2, w*(upper-lower)/2


screen_q = 2*mass/eps_static


def acoustic_rate(temperature, screened=False):
    t = KB*temperature
    phi, w_phi = nodes(0, np.arcsin(min(1, 40*temperature/t_bg)), 160)
    qz, w_z = nodes(0, min(QZ_MAX, 40*t/v_s), 200)
    q = 2*k_f*np.sin(phi)
    Q = np.hypot(q[:, None], qz[None, :])
    x = v_s*Q/t
    weight = D**2*Q/(2*rho_m*v_s)*2*x/(4*np.sinh(x/2)**2)
    inner = (weight*form_factor(qz)) @ w_z/np.pi
    screening = (q/(q+screen_q))**2 if screened else 1
    return 4*mass/np.pi*np.sum(w_phi*np.sin(phi)**2*inner*screening)


def exponent(temperature, screened=False):
    high = acoustic_rate(temperature*1.02, screened)
    low = acoustic_rate(temperature/1.02, screened)
    return np.log(high/low)/(2*np.log(1.02))


hot = 20*t_bg
hot_formula = mass*D**2*KB*hot/(rho_m*v_s**2)*profile_square
assert abs(acoustic_rate(hot)/hot_formula-1) < 0.01
cold_power = exponent(t_bg/1000)
cold_screened = exponent(t_bg/1000, True)
assert abs(cold_power-5) < 0.03
assert abs(cold_screened-7) < 0.05            # finite q over screening q


def linear_ratio(temperature, screened=False):
    return (acoustic_rate(temperature, screened)/temperature
            / (acoustic_rate(hot, screened)/hot))


assert 0.8 < linear_ratio(t_bg) < 1
assert linear_ratio(t_bg/5) < 0.5


def optical_rate(omega, temperature):
    t = KB*temperature
    mu = e_f+t*np.log1p(-np.exp(-e_f/t))
    e, w_e = nodes(max(0, mu-omega-30*t), mu+30*t, 160)
    angle, w_angle = nodes(0, np.pi, 48)
    tilt, w_tilt = nodes(0, np.pi/2, 48)
    k_old = np.sqrt(2*mass*e)[:, None]
    k_new = np.sqrt(2*mass*(e+omega))[:, None]
    q = np.sqrt(k_old**2+k_new**2-2*k_old*k_new*np.cos(angle))
    across = form_factor(q[:, :, None]*np.tan(tilt)) @ w_tilt
    coupling = 2*np.pi*omega*(1/eps_high-1/eps_static)
    angular = (q*across*coupling/(2*np.pi*k_f**2)) @ w_angle
    blocking = expit((mu-e)/t)*expit((e+omega-mu)/t)
    return mass/np.pi*2/np.expm1(omega/t)/t*np.sum(w_e*blocking*angular)


# The inelastic integral must recover the separate elastic integral.
small_omega, test_temperature = 1e-5, 20.0
angle, w_angle = nodes(0, np.pi, 100)
q = 2*k_f*np.sin(angle/2)
coupling = 2*np.pi*small_omega*(1/eps_high-1/eps_static)
across = np.trapezoid(form_table/(q[:, None]**2+qz_table**2),
                      qz_table, axis=1) if hasattr(np, "trapezoid") else \
         np.trapz(form_table/(q[:, None]**2+qz_table**2), qz_table, axis=1)
x = small_omega/(KB*test_temperature)
elastic = mass/np.pi*np.sum(w_angle*(1-np.cos(angle))*coupling*across/np.pi)
elastic *= 2*x/(4*np.sinh(x/2)**2)
assert abs(optical_rate(small_omega, test_temperature)/elastic-1) < 0.015

ac_bg, ac_300 = acoustic_rate(t_bg), acoustic_rate(300)
op_bg, op_300 = optical_rate(omega_lo, t_bg), optical_rate(omega_lo, 300)
assert ac_bg > op_bg and op_300 > 2*ac_300


def show(label, value, unit=""):
    print(f"{label}: {value:.4g} {unit}".rstrip())


show("sheet density", density_cm2, "cm^-2")
show("longitudinal sound speed", sound_ms, "m/s")
show("Fermi wavevector", k_f/NM, "nm^-1")
show("twice Fermi wavevector", 2*k_f/NM, "nm^-1")
show("phonon energy at 2kF", 2*k_f*v_s*HA_EV, "eV")
show("Bloch-Gruneisen temperature", t_bg, "K")
show("same from filled periodic box", t_box, "K")
show("T_BG at half the density", t_bg/np.sqrt(2), "K")
show("T_BG at twice the density", t_bg*np.sqrt(2), "K")
show("slow transverse sound speed", slow_sound_ms, "m/s")
show("T_BG for slow transverse sound", t_bg*slow_sound_ms/sound_ms, "K")
show("effective mass", mass, "electron masses")
show("one-subband Fermi energy", e_f*HA_EV, "eV")
show("sound speed / Fermi speed", v_s/v_f)
show("largest q with phonon energy / 2kF", q_largest/(2*k_f))
show("thermal energy / Fermi energy at T_BG", KB*t_bg/e_f)
show("thermal energy / Fermi energy at 300 K", KB*300/e_f)
show("static relative permittivity", eps_static)
show("high-frequency relative permittivity", eps_high)
show("buffer charge density", buffer_cm2, "cm^-2")
show("Hartree electron temperature", hartree_temperature, "K")
show("Hartree first subband gap", (energy[1]-energy[0])*HA_EV, "eV")
show("Hartree lowest-subband share", share)
show("Hartree second-subband share", filled[1]/n)
show("T_BG of lowest Hartree subband", t_ground, "K")
show("mean distance from interface", mean_z*NM, "nm")
show("rms phonon qz in form factor", qz_rms/NM, "nm^-1")
show("temperature scale at q=2kF and rms qz",
     t_bg*np.sqrt(1+(qz_rms/(2*k_f))**2), "K")
show("deformation potential", deformation_ev, "eV")
show("crystal density", crystal_density, "kg/m3")
show("cold exponent, unscreened", cold_power)
show("cold exponent, screened", cold_screened)
show("local exponent at T_BG, unscreened", exponent(t_bg))
show("local exponent at T_BG, screened", exponent(t_bg, True))
for divisor in (1, 2, 5, 10):
    temperature = t_bg/divisor
    print(f"T={temperature:.2f} K: rate / linear law, "
          f"unscreened={linear_ratio(temperature):.4f}, "
          f"screened={linear_ratio(temperature, True):.4f}")
show("rate / linear law at 300 K, unscreened", linear_ratio(300))
show("optical phonon energy", optical_ev, "eV")
show("acoustic mobility at T_BG, unscreened", MOB/(mass*ac_bg), "cm2/Vs")
show("optical mobility at T_BG", MOB/(mass*op_bg), "cm2/Vs")
show("acoustic mobility at 300 K, unscreened", MOB/(mass*ac_300), "cm2/Vs")
show("optical mobility at 300 K", MOB/(mass*op_300), "cm2/Vs")
show("optical / acoustic rate at 300 K", op_300/ac_300)
print("all good")
```

Running it gives:

```
sheet density: 1e+13 cm^-2
longitudinal sound speed: 8000 m/s
Fermi wavevector: 0.7927 nm^-1
twice Fermi wavevector: 1.585 nm^-1
phonon energy at 2kF: 0.008348 eV
Bloch-Gruneisen temperature: 96.87 K
same from filled periodic box: 96.84 K
T_BG at half the density: 68.5 K
T_BG at twice the density: 137 K
slow transverse sound speed: 4000 m/s
T_BG for slow transverse sound: 48.44 K
effective mass: 0.2 electron masses
one-subband Fermi energy: 0.1197 eV
sound speed / Fermi speed: 0.01744
largest q with phonon energy / 2kF: 1.017
thermal energy / Fermi energy at T_BG: 0.06974
thermal energy / Fermi energy at 300 K: 0.216
static relative permittivity: 9
high-frequency relative permittivity: 5.4
buffer charge density: 2e+11 cm^-2
Hartree electron temperature: 20 K
Hartree first subband gap: 0.1046 eV
Hartree lowest-subband share: 0.9369
Hartree second-subband share: 0.06308
T_BG of lowest Hartree subband: 93.77 K
mean distance from interface: 2.079 nm
rms phonon qz in form factor: 0.8363 nm^-1
temperature scale at q=2kF and rms qz: 109.5 K
deformation potential: 8 eV
crystal density: 6100 kg/m3
cold exponent, unscreened: 5
cold exponent, screened: 6.973
local exponent at T_BG, unscreened: 1.164
local exponent at T_BG, screened: 1.171
T=96.87 K: rate / linear law, unscreened=0.9199, screened=0.9165
T=48.44 K: rate / linear law, unscreened=0.7289, screened=0.7182
T=19.37 K: rate / linear law, unscreened=0.2132, screened=0.1932
T=9.69 K: rate / linear law, unscreened=0.0213, screened=0.0137
rate / linear law at 300 K, unscreened: 0.9913
optical phonon energy: 0.09 eV
acoustic mobility at T_BG, unscreened: 3.722e+04 cm2/Vs
optical mobility at T_BG: 5.008e+05 cm2/Vs
acoustic mobility at 300 K, unscreened: 1.115e+04 cm2/Vs
optical mobility at 300 K: 1059 cm2/Vs
optical / acoustic rate at 300 K: 10.53
all good
```
